# Restoring Unit Transmission in a Biased Double Barrier by Collector Thickness: a program that tests the result

```python
"""Restoring unit peak transmission of a biased double barrier.

Result under test: with M the real transfer matrix of (psi, psi'/m), and
vL, vR the speeds in emitter and collector, transmission is one exactly when
  vR*M11 = vL*M22   and   M21 = -vL*vR*M12.
Energy and collector-barrier thickness are the two unknowns. For a narrow
resonance this means equal partial widths GL = GR, and the peak is
4*GL*GR/(GL+GR)^2. Function arguments use eV, angstrom and volt; the wave
equation is solved in atomic units. Energy zero: emitter band edge.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, fsolve, minimize_scalar
from scipy.special import airy

HA = sc.physical_constants["Hartree energy in eV"][0]
A0 = sc.physical_constants["Bohr radius"][0] * 1e10

# Rough typical GaAs/AlGaAs model parameters
PAR = (0.25, 0.067, 0.092)       # barrier height (eV), well and barrier mass
WELL, BL, BIAS = 50.0, 40.0, 0.10
DOPING = 1e18                    # contact electrons per cm^3
EPS = 12.9                       # relative permittivity
TAU = 1e-12                      # phase-breaking time, s
MONOLAYER = 2.83                 # angstrom
GAP_W, GAP_B = 1.42, 1.80        # band gaps, eV
BREAKDOWN = 0.4                  # MV/cm


def layer_matrix(E, u, slope, mass, d):
    """Layer with potential u - slope*z; E and u in hartree, d in bohr."""
    if slope == 0:
        q = np.sqrt(2 * mass * (E - u) + 0j)
        return np.array([[np.cos(q*d), mass*np.sin(q*d)/q],
                         [-q*np.sin(q*d)/mass, np.cos(q*d)]])
    s = -np.cbrt(2 * mass * slope)
    x0 = 2 * mass * (u - E) / s**2 + 0j
    x1 = x0 + s * d
    a0, ap0, b0, bp0 = airy(x0)
    a1, ap1, b1, bp1 = airy(x1)
    return np.pi * np.array([
        [a1*bp0 - b1*ap0, (b1*a0 - a1*b0) * mass / s],
        [(ap1*bp0 - bp1*ap0) * s / mass, bp1*a0 - ap1*b0]])


def segments(b, V, phi=0.0, par=PAR):
    """Layers in atomic units; phi is an extra potential at the well centre."""
    V0, mw, mb = par
    L = BL + WELL + b
    d1 = BL + WELL / 2
    d2 = L - d1
    f1 = (V * d1 / L - phi) / d1
    f2 = (V * d2 / L + phi) / d2
    rows = [(V0, f1, mb, BL), (-f1*BL, f1, mw, WELL/2),
            (-f1*d1, f2, mw, WELL/2),
            (V0 - f1*d1 - f2*WELL/2, f2, mb, b)]
    return [(u/HA, f*A0/HA, m, d/A0) for u, f, m, d in rows]


def product(M, N):
    return np.einsum("ij...,jk...->ik...", M, N)


def total_matrix(E, b, V, phi=0.0, par=PAR):
    M = None
    for u, f, m, d in segments(b, V, phi, par):
        step = layer_matrix(np.asarray(E) / HA, u, f, m, d)
        M = step if M is None else product(step, M)
    return M


def speeds(E, V, par=PAR):
    E = np.asarray(E) + 0j
    return np.sqrt(2*E/HA/par[1]), np.sqrt(2*(E + V)/HA/par[1])


def scaled_elements(E, b, V, phi=0.0, par=PAR, loss=0.0):
    M = total_matrix(np.asarray(E) + 0.5j*loss, b, V, phi, par)
    vL, vR = speeds(E, V, par)
    return (np.sqrt(vR/vL)*M[0, 0], np.sqrt(vL*vR)*M[0, 1],
            M[1, 0]/np.sqrt(vL*vR), np.sqrt(vL/vR)*M[1, 1])


def transmission(E, b, V, phi=0.0, par=PAR, loss=0.0):
    a, off, c, d = scaled_elements(E, b, V, phi, par, loss)
    return 4 / np.abs(a + d + 1j*(c - off))**2


def resonance(b, V, phi=0.0, par=PAR):
    """Pole energy and partial widths from the outgoing-wave state, in eV."""
    def mismatch(E):
        M = total_matrix(E, b, V, phi, par)
        vL, vR = speeds(E, V, par)
        return (M[1, 0] - 1j*vL*M[1, 1]
                - 1j*vR*(M[0, 0] - 1j*vL*M[0, 1]))
    grid = np.linspace(0.002, 0.11, 433)
    E = complex(grid[np.argmax(transmission(grid, b, V, phi, par))])
    for _ in range(40):
        h = 1e-7
        slope = (mismatch(E + h) - mismatch(E - h)) / (2*h)
        change = complex(mismatch(E) / slope)
        E -= change
        if abs(change) < 1e-13:
            break
    assert abs(change) < 1e-11
    vL, _ = speeds(E, V, par)
    state = np.array([1.0, -1j*vL])
    flux_left = -np.imag(np.conj(state[0]) * state[1])
    x, weight = np.polynomial.legendre.leggauss(24)
    norm = 0.0
    for u, f, m, d in segments(b, V, phi, par):
        inside = layer_matrix(E/HA, u, f, m, d*(x + 1)/2)
        psi = inside[0, 0]*state[0] + inside[0, 1]*state[1]
        norm += d/2 * np.sum(weight * np.abs(psi)**2)
        state = layer_matrix(E/HA, u, f, m, d) @ state
    flux_right = np.imag(np.conj(state[0]) * state[1])
    return E, flux_left/norm*HA, flux_right/norm*HA


def peak(b, V, phi=0.0, par=PAR, loss=0.0):
    E, gl, gr = resonance(b, V, phi, par)
    g = gl + gr
    fit = minimize_scalar(
        lambda e: -float(transmission(e, b, V, phi, par, loss)),
        bounds=(E.real - g, E.real + g), method="bounded",
        options={"xatol": 1e-10})
    return -fit.fun, fit.x


def balanced_thickness(V, phi=0.0, par=PAR):
    def log_ratio(b):
        _, gl, gr = resonance(b, V, phi, par)
        return np.log(gr/gl)
    return brentq(log_ratio, 30.0, 80.0, xtol=1e-7)


def integrated_transmission(E, b, V):
    """Direct integration of the wave equation, without Airy functions."""
    V0, mw, mb = PAR
    L = (BL + WELL + b) / A0
    vL, vR = [float(v.real) for v in speeds(E, V)]
    y = np.array([1.0 + 0j, 1j*vR])
    edges = np.array([BL + WELL + b, BL + WELL, BL, 0.0]) / A0
    for i, (height, mass) in enumerate([(V0, mb), (0.0, mw), (V0, mb)]):
        def rhs(z, q, height=height, mass=mass):
            U = (height - V*z/L) / HA
            return np.array([mass*q[1], 2*(U - E/HA)*q[0]])
        sol = solve_ivp(rhs, (edges[i], edges[i+1]), y, method="DOP853",
                        rtol=1e-11, atol=1e-13)
        y = sol.y[:, -1]
    incident = (y[0] + y[1]/(1j*vL)) / 2
    return vR/vL/abs(incident)**2


# Symmetric device: zero bias and chosen bias
E0, gl0, gr0 = resonance(BL, 0.0)
T0, _ = peak(BL, 0.0)
Es, gls, grs = resonance(BL, BIAS)
Ts, _ = peak(BL, BIAS)
assert abs(T0 - 1) < 1e-6 and Ts < 0.95
assert gls < gl0 < grs
for energy in (0.03, 0.06, 0.09):
    M = total_matrix(energy, BL, 0.0)
    assert abs(M[0, 0] - M[1, 1]) < 1e-8*(1 + abs(M[0, 0]))
    a, _, _, d = scaled_elements(energy, BL, BIAS)
    assert abs(a - d) > 1e-3

# Width balance, then the exact pair of conditions
b_width = balanced_thickness(BIAS)
E_guess = resonance(b_width, BIAS)[0].real


def exact_conditions(x):
    a, off, c, d = scaled_elements(x[0]/1000, x[1], BIAS)
    return [float((a - d).real), float((off + c).real)]


root, _, flag, message = fsolve(exact_conditions, [E_guess*1000, b_width],
                                xtol=1e-12, full_output=True)
E_unit, b_star = root[0]/1000, root[1]
assert np.max(np.abs(exact_conditions(root))) < 1e-7, message
assert abs(b_star - b_width) < 0.5
Eb, glb, grb = resonance(b_star, BIAS)
gb = glb + grb
T_unit = integrated_transmission(E_unit, b_star, BIAS)
assert abs(T_unit - 1) < 1e-7
assert peak(b_star - 3, BIAS)[0] < 0.999
assert peak(b_star + 3, BIAS)[0] < 0.999

# Airy matrices against direct integration, on and off resonance
for b, E in ((BL, Es.real), (BL, Es.real + 0.001), (b_star, 0.06)):
    direct = integrated_transmission(E, b, BIAS)
    assert abs(direct/float(transmission(E, b, BIAS)) - 1) < 1e-6

# Pole width against fluxes; narrow-resonance peak against full calculation
voltages = (0.0, 0.05, 0.10, 0.12)
table = []
for V in voltages:
    row = []
    for b in (BL, b_star):
        E, gl, gr = resonance(b, V)
        assert abs((gl + gr)/(-2*E.imag) - 1) < 1e-6
        top = peak(b, V)[0]
        assert abs(top - 4*gl*gr/(gl + gr)**2) < 0.02
        row.append(top)
    table.append(row)

# First thickness estimate from the mean collector-barrier decay constant
L_sym = 2*BL + WELL
height = PAR[0] - BIAS*(BL + WELL + BL/2)/L_sym - Es.real
kappa = np.sqrt(2*PAR[2]*height/HA) / A0
delta = np.log(grs/gls)
b_est = BL + delta/(2*kappa)
assert abs(b_est - b_star) < 0.3*(b_star - BL)

# Peak area: finite-window Lorentzian law against quadrature
areas = []
for b, E, gl, gr in ((BL, Es, gls, grs), (b_star, Eb, glb, grb)):
    g = gl + gr
    e = np.linspace(E.real - 5*g, E.real + 5*g, 2001)
    numeric = np.trapezoid(transmission(e, b, BIAS), e) \
        if hasattr(np, "trapezoid") else np.trapz(transmission(e, b, BIAS), e)
    area = 2*np.pi*gl*gr/g
    assert abs(numeric/(area*2/np.pi*np.arctan(10)) - 1) < 0.04
    areas.append(area)
assert areas[1] < areas[0]

# Zero-temperature current density, collector states empty at resonance
n_au = DOPING * (A0*1e-8)**3
EF = (3*np.pi**2*n_au)**(2/3) / (2*PAR[1]) * HA
assert EF - BIAS < 0 < Eb.real < EF
J_UNIT = (sc.physical_constants["atomic unit of current"][0]
          / (A0*1e-8)**2)
currents = []
for b, E, area in ((BL, Es, areas[0]), (b_star, Eb, areas[1])):
    e = np.linspace(1e-6, EF, 8001)
    y = transmission(e, b, BIAS)*(EF - e)
    integral = np.sum((y[1:] + y[:-1])/2*np.diff(e))
    assert abs(integral/(area*(EF - E.real)) - 1) < 0.10
    currents.append(PAR[1]/(2*np.pi**2)*integral/HA**2*J_UNIT)
assert currents[1] < currents[0]

# Growth in whole monolayers
layers = round(b_star/MONOLAYER)
T_layers = peak(layers*MONOLAYER, BIAS)[0]

# Phase breaking as uniform loss from the coherent wave
g_phase = sc.hbar/TAU/sc.e
T_phase = peak(b_star, BIAS, loss=g_phase)[0]
assert abs(T_phase - 4*glb*grb/(gb + g_phase)**2) < 0.01

# In-plane motion changes the effective barrier because the masses differ
e_plane = EF - Eb.real
par_plane = (PAR[0] - e_plane*(1 - PAR[1]/PAR[2]), PAR[1], PAR[2])
T_plane = peak(b_star, BIAS, par=par_plane)[0]

# Self-consistent sheet charge at the well centre
d1, d2 = (BL + WELL/2)/A0, (b_star + WELL/2)/A0


def well_density(phi):
    E, gl, gr = resonance(b_star, BIAS, phi)
    return PAR[1]/np.pi*(EF - E.real)/HA*gl/(gl + gr)


def charge_mismatch(phi):
    return phi - 4*np.pi/EPS*well_density(phi)*d1*d2/(d1 + d2)*HA


phi = brentq(charge_mismatch, 0.0, 0.03, xtol=1e-9)
n_well = well_density(phi)/(A0*1e-8)**2
T_charge = peak(b_star, BIAS, phi)[0]
b_charge = balanced_thickness(BIAS, phi)

# Energy-dependent masses, evaluated at the resonance
kinetic = Eb.real + BIAS*(BL + WELL/2)/(BL + WELL + b_star)
par_np = (PAR[0], PAR[1]*(1 + kinetic/GAP_W),
          PAR[2]*(1 - (PAR[0] - kinetic)/GAP_B))
b_np = balanced_thickness(BIAS, par=par_np)

# Field, full-depletion formula and bound on current over the emitter barrier.
# The formula does not apply here: its drop is below the Fermi energy.
# Zero-temperature Thomas-Fermi screening gives drops of about 38 mV in the
# collector and 34 mV in the emitter, so flat contacts are a real limitation.
L_new = BL + WELL + b_star
field = BIAS/L_new*100            # V/angstrom to MV/cm
field_au = BIAS/HA/(L_new/A0)
V_depletion = EPS*field_au**2/(8*np.pi*n_au)*HA
kT77, kT300 = [sc.k*t/sc.e for t in (77, 300)]
J_over = (PAR[1]/(2*np.pi**2)*(kT300/HA)**2
          * np.exp(-(PAR[0] - EF)/kT300)*J_UNIT)

print(f"Barrier height: {PAR[0]:.2f} eV")
print(f"Well mass, barrier mass: {PAR[1]:.3f}, {PAR[2]:.3f} m_e")
print(f"Well, emitter barrier: {WELL:.0f}, {BL:.0f} angstrom")
print(f"Chosen voltage: {BIAS:.2f} V")
print(f"Zero bias resonance: {E0.real:.5f} eV")
print(f"Zero bias GL, GR: {gl0*1e3:.4f}, {gr0*1e3:.4f} meV")
print(f"Zero bias peak T: {T0:.6f}")
print(f"Symmetric biased resonance: {Es.real:.5f} eV")
print(f"Symmetric biased GL, GR: {gls*1e3:.4f}, {grs*1e3:.4f} meV")
print(f"Symmetric biased peak T: {Ts:.4f}")
print(f"Log width ratio delta: {delta:.4f}")
print(f"Mean collector decay constant: {kappa:.5f} 1/angstrom")
print(f"First thickness estimate: {b_est:.2f} angstrom")
print(f"Thickness from equal widths: {b_width:.3f} angstrom")
print(f"Thickness from exact conditions: {b_star:.3f} angstrom")
print(f"Same thickness: {b_star/10:.4f} nm")
print(f"Energy of unit transmission: {E_unit:.6f} eV")
print(f"Rebalanced GL, GR: {glb*1e3:.4f}, {grb*1e3:.4f} meV")
print(f"Directly integrated T there: {T_unit:.8f}")
for V, row in zip(voltages, table):
    print(f"V={V:.2f} V: peak T symmetric {row[0]:.4f}, new {row[1]:.4f}")
print(f"Peak area symmetric, new: {areas[0]*1e3:.4f}, {areas[1]*1e3:.4f} meV")
print(f"Contact doping: {DOPING:.1e} cm^-3")
print(f"Emitter Fermi energy: {EF:.5f} eV")
print(f"Current symmetric, new: {currents[0]:.3e}, {currents[1]:.3e} A/cm2")
print(f"Monolayer (rough): {MONOLAYER:.2f} angstrom")
print(f"Nearest collector barrier: {layers} monolayers")
print(f"Rounded thickness: {layers*MONOLAYER:.2f} angstrom")
print(f"Peak T after rounding: {T_layers:.5f}")
print(f"Phase-breaking time (rough): {TAU*1e12:.1f} ps")
print(f"Phase-breaking width: {g_phase*1e3:.4f} meV")
print(f"Coherent peak T with phase breaking: {T_phase:.4f}")
print(f"Thermal energy 77 K, 300 K: {kT77*1e3:.2f}, {kT300*1e3:.2f} meV")
print(f"Over-barrier current upper bound 300 K: {J_over:.2e} A/cm2")
print(f"Largest in-plane energy: {e_plane*1e3:.2f} meV")
print(f"Peak T at that in-plane energy: {T_plane:.5f}")
print(f"Relative permittivity (rough): {EPS:.1f}")
print(f"Self-consistent well density: {n_well:.3e} cm^-2")
print(f"Well potential rise: {phi*1e3:.2f} meV")
print(f"Peak T with well charge: {T_charge:.4f}")
print(f"Retuned thickness with this charge: {b_charge:.2f} angstrom")
print(f"Band gaps well, barrier (rough): {GAP_W:.2f}, {GAP_B:.2f} eV")
print(f"Nonparabolic masses: {par_np[1]:.4f}, {par_np[2]:.4f} m_e")
print(f"Retuned thickness, those masses: {b_np:.2f} angstrom")
print(f"Field in new structure: {field:.4f} MV/cm")
print(f"Breakdown field (rough): {BREAKDOWN:.1f} MV/cm")
print(f"Full-depletion formula, collector (not valid here): {V_depletion*1e3:.2f} mV")
print("all assertions hold")
```

Running it gives:

```
Barrier height: 0.25 eV
Well mass, barrier mass: 0.067, 0.092 m_e
Well, emitter barrier: 50, 40 angstrom
Chosen voltage: 0.10 V
Zero bias resonance: 0.07567 eV
Zero bias GL, GR: 0.4927, 0.4927 meV
Zero bias peak T: 1.000000
Symmetric biased resonance: 0.02484 eV
Symmetric biased GL, GR: 0.1857, 0.9539 meV
Symmetric biased peak T: 0.5441
Log width ratio delta: 1.6363
Mean collector decay constant: 0.05826 1/angstrom
First thickness estimate: 54.04 angstrom
Thickness from equal widths: 53.175 angstrom
Thickness from exact conditions: 53.187 angstrom
Same thickness: 5.3187 nm
Energy of unit transmission: 0.029563 eV
Rebalanced GL, GR: 0.2093, 0.2090 meV
Directly integrated T there: 1.00000000
V=0.00 V: peak T symmetric 1.0000, new 0.5183
V=0.05 V: peak T symmetric 0.8681, new 0.8240
V=0.10 V: peak T symmetric 0.5441, new 1.0000
V=0.12 V: peak T symmetric 0.3846, new 0.9557
Peak area symmetric, new: 0.9768, 0.6571 meV
Contact doping: 1.0e+18 cm^-3
Emitter Fermi energy: 0.05442 eV
Current symmetric, new: 3.057e+04, 1.756e+04 A/cm2
Monolayer (rough): 2.83 angstrom
Nearest collector barrier: 19 monolayers
Rounded thickness: 53.77 angstrom
Peak T after rounding: 0.99872
Phase-breaking time (rough): 1.0 ps
Phase-breaking width: 0.6582 meV
Coherent peak T with phase breaking: 0.1504
Thermal energy 77 K, 300 K: 6.64, 25.85 meV
Over-barrier current upper bound 300 K: 3.75e+02 A/cm2
Largest in-plane energy: 24.86 meV
Peak T at that in-plane energy: 0.99940
Relative permittivity (rough): 12.9
Self-consistent well density: 2.275e+11 cm^-2
Well potential rise: 11.33 meV
Peak T with well charge: 0.9987
Retuned thickness with this charge: 52.58 angstrom
Band gaps well, barrier (rough): 1.42, 1.80 eV
Nonparabolic masses: 0.0705, 0.0831 m_e
Retuned thickness, those masses: 53.99 angstrom
Field in new structure: 0.0698 MV/cm
Breakdown field (rough): 0.4 MV/cm
Full-depletion formula, collector (not valid here): 17.39 mV
all assertions hold
```
